# Electron heat conductance of a diffuse contact between two metals: test program

```python
"""Electron diffuse-mismatch conductance of a metal-metal interface.

Result under test: G = Z1*Z2/(4*(Z1+Z2)), Z = v_F*C.
v_F: Fermi velocity; C: electronic heat capacity per volume.
G: heat flux per area divided by the temperature difference of the two
electron streams ARRIVING at the interface. Bands are isotropic and parabolic;
energies are measured from the common electrochemical potential.
Material inputs are rough values typical of copper (1) and aluminium (2).
The mass ratios are those of low-temperature heat capacities; they include a
phonon enhancement that largely fades at room temperature.
"""
import numpy as np
from scipy.constants import hbar, h, k as kB, e, m_e, pi
from scipy.optimize import brentq
from scipy.special import expit

T = 300.0
GIGA = 1e9


class Metal:
    def __init__(self, name, density, mass_ratio, kappa, sound, atoms):
        self.name, self.n, self.ratio = name, density, mass_ratio
        self.m = mass_ratio * m_e
        self.kappa, self.sound, self.atoms = kappa, sound, atoms
        self.kF = (3 * pi**2 * density) ** (1 / 3)
        self.vF = hbar * self.kF / self.m
        self.EF = (hbar * self.kF) ** 2 / (2 * self.m)
        self.D = self.m * self.kF / (pi**2 * hbar**2)

    def C(self, temp):
        return pi**2 / 3 * kB**2 * temp * self.D

    def Z(self, temp):
        return self.vF * self.C(temp)

    def k(self, energy):
        return np.sqrt(2 * self.m * (energy + self.EF)) / hbar


cu = Metal("Cu-like", 8.5e28, 1.4, 400.0, 2600.0, 8.5e28)
al = Metal("Al-like", 18e28, 1.5, 240.0, 3500.0, 6.0e28)


def gauss(a, b, n):
    x, w = np.polynomial.legendre.leggauss(n)
    return a + (b - a) * (x + 1) / 2, w * (b - a) / 2


def dmm(z1, z2):
    return z1 * z2 / (4 * (z1 + z2))


Z1, Z2 = cu.Z(T), al.Z(T)
G = dmm(Z1, Z2)
a12, a21 = Z2 / (Z1 + Z2), Z1 / (Z1 + Z2)


# Heat capacity from the energy of the gas at fixed electron density.
def energy_per_electron(t):
    """Energy in units of E_F; t = kB*T/E_F; wave number in units of k_F."""
    edges = [0.0, np.sqrt(1 - 40 * t), np.sqrt(1 + 40 * t)]
    parts = [gauss(edges[i], edges[i + 1], 400) for i in range(2)]
    q = np.concatenate([p[0] for p in parts])
    w = np.concatenate([p[1] for p in parts])

    def excess(mu):
        return 3 * np.sum(w * q**2 * expit((mu - q**2) / t)) - 1

    mu = brentq(excess, 0.9, 1.1, xtol=1e-15)
    return 3 * np.sum(w * q**4 * expit((mu - q**2) / t))


capacity_error = []
for metal in (cu, al):
    t = kB * T / metal.EF
    step = 0.05 * t
    slope = (energy_per_electron(t + step)
             - energy_per_electron(t - step)) / (2 * step)
    direct = metal.n * kB * slope
    capacity_error.append(abs(direct / metal.C(T) - 1))
assert max(capacity_error) < 1e-3  # finite degeneracy, order (kB*T/E_F)^2

# One-way state flux: v*D/4 against transverse modes counted on a lattice.
box = 60e-9
for metal in (cu, al):
    radius = metal.kF * box / (2 * pi)
    i = np.arange(-int(radius) - 1, int(radius) + 2)
    count = np.count_nonzero(i[:, None]**2 + i[None, :]**2 < radius**2)
    assert abs(2 * count / (h * box**2) / (metal.vF * metal.D / 4) - 1) < 3e-3
    assert abs(metal.Z(T) / (metal.kF**2 * kB**2 * T / (3 * hbar)) - 1) < 1e-10

# Diffuse transmission: random unitary scattering among all open modes.
rng = np.random.default_rng(7)
N1 = 60
N2 = round(N1 * (al.kF / cu.kF)**2)
samples = []
for _ in range(40):
    raw = rng.normal(size=(N1 + N2, N1 + N2)) \
        + 1j * rng.normal(size=(N1 + N2, N1 + N2))
    S, R = np.linalg.qr(raw)
    S = S * (np.diag(R) / abs(np.diag(R)))
    samples.append(np.sum(abs(S[N1:, :N1])**2) / N1)
random_a12 = np.mean(samples)
assert abs(random_a12 / a12 - 1) < 0.01  # sampling and integer mode numbers

# Net flux from separate k-space integrals over the two arriving streams.
WINDOW = 40 * kB * 400.0  # deeper full states cancel if the transmissions obey detailed balance


def arriving(metal, other, temp, power, fixed_alpha=None):
    k, wk = gauss(metal.k(-WINDOW), metal.k(WINDOW), 400)
    c, wc = gauss(0.0, 1.0, 8)
    E = (hbar * k)**2 / (2 * metal.m) - metal.EF
    ko = other.k(E)
    alpha = ko**2 / (k**2 + ko**2) if fixed_alpha is None else fixed_alpha
    radial = np.sum(wk * k**2 * (hbar * k / metal.m) * alpha
                    * E**power * expit(-E / (kB * temp)))
    return 2 * 2 * pi / (2 * pi)**3 * radial * np.sum(wc * c)


def net_heat(t1, t2):
    return arriving(cu, al, t1, 1) - arriving(al, cu, t2, 1)


G_direct = net_heat(T + 1, T - 1) / 2
assert abs(G_direct / G - 1) < 1e-3
balance = 1 - arriving(al, cu, T, 0) / arriving(cu, al, T, 0)
assert abs(balance) < 1e-10
# An equal transmission of one half on both sides violates equilibrium.
unbalanced = 1 - arriving(al, cu, T, 0, 0.5) / arriving(cu, al, T, 0, 0.5)
assert abs(unbalanced) > 0.2
q_large = net_heat(400.0, 200.0)
assert abs(q_large / (G * 200.0) - 1) < 1e-3

# Charge and heat response with energy-dependent transmission.
E, wE = gauss(-WINDOW, WINDOW, 500)
modes1, modes2 = cu.k(E)**2 / (4 * pi), al.k(E)**2 / (4 * pi)
f = expit(-E / (kB * T))
weight = wE * 2 / h * modes1 * modes2 / (modes1 + modes2) * f * (1 - f) / (kB * T)
K0, K1, K2 = [np.sum(weight * E**p) for p in range(3)]
assert abs(K2 / T / G_direct - 1) < 1e-4
g_el = e**2 * K0
lorenz = pi**2 * kB**2 / (3 * e**2)
assert abs(G_direct / (g_el * T) / lorenz - 1) < 1e-3
thermoelectric = K1**2 / (K0 * K2)
assert thermoelectric < 1e-3


# Angular transport in both metals, isotropic bulk scattering, unit heat flux.
def transport(z1, z2, n=16):
    """Return conductances for bulk-extrapolated and arriving temperatures,
    and the two outgoing and two arriving stream temperatures."""
    mh, wh = gauss(0.0, 1.0, n)
    mu, w = np.concatenate([mh, -mh]), np.concatenate([wh, wh])
    A = (-np.eye(2 * n) + 0.5 * np.outer(np.ones(2 * n), w)) / mu[:, None]
    values, vectors = np.linalg.eig(A)
    keep = values.real < -0.5
    assert keep.sum() == n - 1
    decay = vectors[:, keep].real
    assert abs(0.5 * np.sum(w * mu * (-mu)) + 1 / 3) < 1e-12
    t12, t21 = z2 / (z1 + z2), z1 / (z1 + z2)
    arrive = np.concatenate([np.zeros(n), 2 * wh * mh])
    # Columns: bulk temperature of metal 1, decaying modes of 1, then of 2.
    B1 = np.hstack([np.ones((2 * n, 1)), decay, np.zeros((2 * n, n - 1))])
    B2 = np.hstack([np.zeros((2 * n, n)), decay])
    c1, c2 = -3 / z1 * mu, 3 / z2 * mu
    M1 = B1[:n] - (1 - t12) * (arrive @ B1) - t21 * z2 / z1 * (arrive @ B2)
    M2 = B2[:n] - (1 - t21) * (arrive @ B2) - t12 * z1 / z2 * (arrive @ B1)
    r1 = c1[:n] - (1 - t12) * (arrive @ c1) - t21 * z2 / z1 * (arrive @ c2)
    r2 = c2[:n] - (1 - t21) * (arrive @ c2) - t12 * z1 / z2 * (arrive @ c1)
    M, rhs = np.vstack([M1, M2]), -np.concatenate([r1, r2])
    u = np.linalg.lstsq(M, rhs, rcond=None)[0]
    assert np.max(abs(M @ u - rhs)) < 1e-9 * np.max(abs(rhs))
    phi1, phi2 = B1 @ u + c1, B2 @ u + c2
    in1, in2 = arrive @ phi1, arrive @ phi2
    return 1 / u[0], 1 / (in1 - in2), phi1[:n], phi2[:n], in1, in2


x, wx = gauss(0.0, pi / 2, 20)
extrapolation = 6 / pi**2 + np.sum(
    wx * (3 / x**2 - 1 / (1 - x / np.tan(x)))) / pi
for z1, z2 in ((Z1 / GIGA, Z2 / GIGA), (1.0, 5.0), (1.0, 1.0)):
    bulk, stream, out1, out2, in1, in2 = transport(z1, z2)
    assert abs(stream / dmm(z1, z2) - 1) < 1e-7
    assert abs(bulk / stream / (4 / (3 * extrapolation)) - 1) < 2e-3
    common = (z1 * in1 + z2 * in2) / (z1 + z2)
    assert np.max(abs(np.concatenate([out1, out2]) - common)) \
        < 1e-7 * abs(in1 - in2)
G_bulk = transport(Z1 / GIGA, Z2 / GIGA)[0] * GIGA
G_drift = G / (1 - (a12 + a21) / 2)
assert abs(G_bulk / G_drift - 1) < 0.08  # drift form is an approximation

# Smooth abrupt interface: parallel wave number conserved.
angle, wa = gauss(0.0, pi / 2, 200)
kpar = min(cu.kF, al.kF) * np.sin(angle)
dkpar = min(cu.kF, al.kF) * np.cos(angle) * wa
v1 = hbar * np.sqrt(cu.kF**2 - kpar**2) / cu.m
v2 = hbar * np.sqrt(al.kF**2 - kpar**2) / al.m
passed = []
for s1, s2 in zip(v1 / cu.vF, v2 / cu.vF):
    r, amp = np.linalg.solve([[1.0, -1.0], [s1, s2]], [-1.0, s1])
    passed.append(s2 / s1 * amp**2)
passed = np.array(passed)
assert np.allclose(passed, 4 * v1 * v2 / (v1 + v2)**2, rtol=1e-9)
quantum = pi**2 * kB**2 * T / (3 * h)
G_smooth = quantum * 2 * np.sum(dkpar * 2 * pi * kpar * passed) / (4 * pi**2)
G_limit = min(Z1, Z2) / 4
assert G < G_smooth < G_limit

# Parallel phonon channel: Debye diffuse mismatch, elastic, three branches.
cut = min(p.sound * (6 * pi**2 * p.atoms)**(1 / 3) for p in (cu, al))
om, wo = gauss(0.0, cut, 100)
y = hbar * om / (kB * T)
mode_heat = kB * (y / 2 / np.sinh(y / 2))**2
vd1, vd2 = [3 * om**2 / (2 * pi**2 * p.sound**2) for p in (cu, al)]
G_phonon = np.sum(wo * mode_heat * vd1 * vd2 / (vd1 + vd2)) / 4

# Error made by joining a bare-mass velocity to the full heat capacity.
G_mixed = dmm(Z1 * cu.ratio, Z2 * al.ratio)

print(f"Temperature: {T:.0f} K")
for p in (cu, al):
    print(f"{p.name} electron density (rough input): {p.n/1e28:.1f} 1e22/cm3")
    print(f"{p.name} thermal mass (rough input): {p.ratio:.2f} m_e")
    print(f"{p.name} Fermi wave number: {p.kF*1e-9:.3f} 1/nm")
    print(f"{p.name} Fermi energy: {p.EF/e:.3f} eV")
    print(f"{p.name} Fermi velocity: {p.vF/1e6:.4f} 1e6 m/s")
    print(f"{p.name} heat capacity: {p.C(T)/1e3:.2f} kJ/(m3 K)")
    print(f"{p.name} Z: {p.Z(T)/GIGA:.3f} GW/(m2 K)")
    print(f"{p.name} thermal conductivity (rough input): {p.kappa:.0f} W/(m K)")
    print(f"{p.name} mean free path 3*kappa/Z: {3*p.kappa/p.Z(T)*1e9:.1f} nm")
    print(f"{p.name} mean sound speed (rough input): {p.sound/1e3:.1f} km/s")
    print(f"{p.name} atomic density (rough input): {p.atoms/1e28:.1f} 1e22/cm3")
print(f"Transmission 1 to 2: {a12:.4f}; 2 to 1: {a21:.4f}")
print(f"Random-scattering transmission 1 to 2: {random_a12:.4f}")
print(f"G from formula: {G/GIGA:.4f} GW/(m2 K) = {G/1e4:.4e} W/(cm2 K)")
print(f"G from k-space flux: {G_direct/GIGA:.4f} GW/(m2 K)")
print(f"Relative finite-degeneracy change of G, chemical potential held at E_F: {G_direct/G-1:.2e}")
print(f"Largest relative heat-capacity deviation: {max(capacity_error):.2e}")
print(f"Equal-half transmission, equilibrium imbalance within the integration window only: {unbalanced:.3f}")
print(f"Area thermal resistance 1/G: {GIGA/G:.4f} m2 K/GW")
print(f"Arriving-stream temperature step at 1 GW/m2: {GIGA/G:.4f} K")
print(f"Flux for streams at 400 K and 200 K: {q_large/GIGA:.2f} GW/m2")
print(f"Same flux from G(300 K) times 200 K: {G*200/GIGA:.2f} GW/m2")
print(f"Electrical area resistance: {1/g_el*1e15:.4f} fohm m2")
print(f"Lorenz ratio G/(gT): {G_direct/(g_el*T)*1e8:.4f} 1e-8 W ohm/K2")
print(f"Open-circuit fractional reduction: {thermoelectric:.2e}")
print(f"Bulk-temperature G, drift estimate: {G_drift/GIGA:.3f} GW/(m2 K)")
print(f"Bulk-temperature G, angular transport: {G_bulk/GIGA:.3f} GW/(m2 K)")
print(f"Bulk/stream conductance ratio: {G_bulk/G:.4f}")
print(f"Copper thickness of equal resistance, bulk G: {cu.kappa/G_bulk*1e9:.1f} nm")
print(f"Smooth-interface stream G: {G_smooth/GIGA:.3f} GW/(m2 K)")
print(f"Upper limit of arriving-stream G, min(Z)/4: {G_limit/GIGA:.3f} GW/(m2 K)")
print(f"Phonon channel estimate: {G_phonon/GIGA:.3f} GW/(m2 K)")
print(f"Phonon/electron stream conductance: {G_phonon/G:.3f}")
print(f"G with inconsistent masses: {G_mixed/GIGA:.3f} GW/(m2 K)")
print(f"Overestimate factor from inconsistent masses: {G_mixed/G:.3f}")
print(f"Identical Cu-like metals, diffuse contact: {dmm(Z1, Z1)/GIGA:.3f} GW/(m2 K)")
print("done: every assertion held")
```

Running it gives:

```
Temperature: 300 K
Cu-like electron density (rough input): 8.5 1e22/cm3
Cu-like thermal mass (rough input): 1.40 m_e
Cu-like Fermi wave number: 13.602 1/nm
Cu-like Fermi energy: 5.035 eV
Cu-like Fermi velocity: 1.1248 1e6 m/s
Cu-like heat capacity: 29.73 kJ/(m3 K)
Cu-like Z: 33.444 GW/(m2 K)
Cu-like thermal conductivity (rough input): 400 W/(m K)
Cu-like mean free path 3*kappa/Z: 35.9 nm
Cu-like mean sound speed (rough input): 2.6 km/s
Cu-like atomic density (rough input): 8.5 1e22/cm3
Al-like electron density (rough input): 18.0 1e22/cm3
Al-like thermal mass (rough input): 1.50 m_e
Al-like Fermi wave number: 17.468 1/nm
Al-like Fermi energy: 7.750 eV
Al-like Fermi velocity: 1.3481 1e6 m/s
Al-like heat capacity: 40.91 kJ/(m3 K)
Al-like Z: 55.151 GW/(m2 K)
Al-like thermal conductivity (rough input): 240 W/(m K)
Al-like mean free path 3*kappa/Z: 13.1 nm
Al-like mean sound speed (rough input): 3.5 km/s
Al-like atomic density (rough input): 6.0 1e22/cm3
Transmission 1 to 2: 0.6225; 2 to 1: 0.3775
Random-scattering transmission 1 to 2: 0.6232
G from formula: 5.2048 GW/(m2 K) = 5.2048e+05 W/(cm2 K)
G from k-space flux: 5.2047 GW/(m2 K)
Relative finite-degeneracy change of G, chemical potential held at E_F: -1.05e-05
Largest relative heat-capacity deviation: 7.83e-05
Equal-half transmission, equilibrium imbalance within the integration window only: -0.741
Area thermal resistance 1/G: 0.1921 m2 K/GW
Arriving-stream temperature step at 1 GW/m2: 0.1921 K
Flux for streams at 400 K and 200 K: 1040.94 GW/m2
Same flux from G(300 K) times 200 K: 1040.95 GW/m2
Electrical area resistance: 1.4081 fohm m2
Lorenz ratio G/(gT): 2.4430 1e-8 W ohm/K2
Open-circuit fractional reduction: 6.53e-05
Bulk-temperature G, drift estimate: 10.410 GW/(m2 K)
Bulk-temperature G, angular transport: 9.768 GW/(m2 K)
Bulk/stream conductance ratio: 1.8768
Copper thickness of equal resistance, bulk G: 40.9 nm
Smooth-interface stream G: 7.744 GW/(m2 K)
Upper limit of arriving-stream G, min(Z)/4: 8.361 GW/(m2 K)
Phonon channel estimate: 0.764 GW/(m2 K)
Phonon/electron stream conductance: 0.147
G with inconsistent masses: 7.475 GW/(m2 K)
Overestimate factor from inconsistent masses: 1.436
Identical Cu-like metals, diffuse contact: 4.180 GW/(m2 K)
done: every assertion held
```
